# Numerov's method on a logarithmic grid for hydrogenic levels: test program

```python
"""
Result under test: with r = exp(x) and u = sqrt(r) y, the radial equation becomes
    y_xx = g y,   g = (l + 1/2)^2 + 2 r^2 (V - E)      (atomic units),
and Numerov's method on a uniform x grid of step h gives hydrogenic energies with
    E(h) - E = -(h^4 / 480) * integral (y_xxx)^2 dx + higher orders.
Symbols: u = r R(r) radial orbital, normalized by integral u^2 dr = 1;
V = -Z/r; n, l quantum numbers; f = 1 - h^2 g / 12; w = f y;
c = 12/f - 10, so that w[i+1] + w[i-1] = c[i] w[i]; rho = Z r.
"""
import math
import numpy as np
import sympy as sp
from scipy.constants import physical_constants

HARTREE_EV = physical_constants["Hartree energy in eV"][0]
BOHR_ANG = physical_constants["Bohr radius"][0] * 1e10

CHARGE = 10.0
RHO_MIN, RHO_MAX = 1e-5, 140.0     # grid limits in units of 1/Z bohr
DECAY_LENGTHS = 30.0               # inward sweep starts at kappa * r = 30
STEPS = [0.08, 0.04, 0.02]
COARSE_INTERVALS = math.ceil(math.log(RHO_MAX / RHO_MIN) / STEPS[0])


def make_grid(h, Z):
    """Nested logarithmic grids: halving h keeps all old points."""
    intervals = round(COARSE_INTERVALS * STEPS[0] / h)
    return RHO_MIN / Z * np.exp(h * np.arange(intervals + 1))


def series_y(r, E, l, Z):
    """Regular solution near the nucleus, up to a constant factor."""
    a = [1.0]
    for k in range(1, 5):
        older = a[k - 2] if k > 1 else 0.0
        a.append((-2 * Z * a[k - 1] - 2 * E * older) / (k * (k + 2 * l + 1)))
    return r ** (l + 0.5) * sum(ak * r ** k for k, ak in enumerate(a))


def sweep(E, l, h, Z, r, numerov=True, wall=False, shift=0, orbital=False):
    """Number of discrete levels below E, or the normalized orbital u."""
    g = (l + 0.5) ** 2 - 2 * Z * r - 2 * E * r ** 2
    allowed = np.nonzero(g < 0)[0]
    if len(allowed) == 0:
        return 0
    match = int(allowed[-1]) + 1 + shift
    end = min(len(r) - 1,
              int(np.searchsorted(r, DECAY_LENGTHS / math.sqrt(-2 * E))))
    assert match < end
    if numerov:
        f = 1 - h * h * g / 12
        assert f[:end + 1].min() > 0
        c = (12 / f[:end + 1] - 10).tolist()
    else:
        f = np.ones_like(r)
        c = (2 + h * h * g[:end + 1]).tolist()
    # outward: left = w[i-1] / w[i]
    left = 0.0
    if not wall:
        left = float(f[0] * series_y(r[0], E, l, Z)
                     / (f[1] * series_y(r[1], E, l, Z)))
    lefts = [0.0, left]
    nodes = 0
    for i in range(1, match):
        left = 1.0 / (c[i] - left)
        nodes += left < 0
        lefts.append(left)
    # inward: right = w[i+1] / w[i], with w[end] = 0
    right = 0.0
    rights = [right]
    for i in range(end - 1, match, -1):
        right = 1.0 / (c[i] - right)
        rights.append(right)
    if not orbital:
        return nodes + (left + right - c[match] > 0)
    w = np.zeros(len(r))
    w[match] = 1.0
    for i in range(match, 0, -1):
        w[i - 1] = lefts[i] * w[i]
    for i in range(match, end):
        w[i + 1] = rights[end - 1 - i] * w[i]
    y = w / f
    return np.sqrt(r) * y / math.sqrt(h * np.sum(r ** 2 * y ** 2))


def level(n, l, h, Z=CHARGE, **options):
    """Bisection on the level count."""
    r = make_grid(h, Z)
    low, high = -Z * Z / (2 * (l + 0.5) ** 2), -0.025 * Z * Z
    for _ in range(60):
        middle = 0.5 * (low + high)
        if sweep(middle, l, h, Z, r, **options) >= n - l:
            high = middle
        else:
            low = middle
    return 0.5 * (low + high)


# ---- symbolic test of the transformation for an arbitrary u and V
rs, ls, Es = sp.symbols("r l E", positive=True)
u_any, V_any = sp.Function("u")(rs), sp.Function("V")(rs)
y_any = u_any / sp.sqrt(rs)
y_xx = rs * sp.diff(rs * sp.diff(y_any, rs), rs)
g_any = (ls + sp.Rational(1, 2)) ** 2 + 2 * rs ** 2 * (V_any - Es)
radial = sp.diff(u_any, rs, 2) - (ls * (ls + 1) / rs ** 2
                                 + 2 * (V_any - Es)) * u_any
gap = (y_xx - g_any * y_any - rs ** sp.Rational(3, 2) * radial) * sp.sqrt(rs)
assert sp.simplify(sp.expand(gap)) == 0

# ---- exact hydrogenic functions y ~ sqrt(rho) P(rho) exp(-rho/n)
rho = sp.symbols("rho", positive=True)


def polynomial(n, l):
    return sp.expand(rho ** l * sp.assoc_laguerre(n - l - 1, 2 * l + 1,
                                                  2 * rho / n))


def x_derivative(P, n, times):
    for _ in range(times):
        P = sp.expand(P / 2 + rho * sp.diff(P, rho) - rho * P / n)
    return P


def integral(P, n):
    """Integral of P(rho) exp(-2 rho/n) from 0 to infinity."""
    return sum(coef * sp.factorial(k) * sp.Rational(n, 2) ** (k + 1)
               for (k,), coef in sp.Poly(sp.expand(P), rho).terms())


def curvature_integral(n, l, order):
    """Integral of (d^order y / dx^order)^2 dx for Z = 1."""
    P = polynomial(n, l)
    return (integral(x_derivative(P, n, order) ** 2, n)
            / integral(rho ** 2 * P ** 2, n))


def exact_orbital(n, l, r, Z):
    P = polynomial(n, l)
    norm = float(integral(rho ** 2 * P ** 2, n))
    values = sp.lambdify(rho, P + 0 * rho, "numpy")(Z * r)
    return math.sqrt(Z / norm) * Z * r * values * np.exp(-Z * r / n)


print(f"Hartree = {HARTREE_EV:.6f} eV, bohr = {BOHR_ANG:.8f} angstrom")
print(f"nuclear charge Z = {CHARGE:.0f}")
grid = make_grid(STEPS[0], CHARGE)
print(f"r_min = {grid[0]*BOHR_ANG:.4e}, r_max = {grid[-1]*BOHR_ANG:.4f} angstrom")
print("grid points for h = 0.08, 0.04, 0.02:",
      *[len(make_grid(h, CHARGE)) for h in STEPS])
print(f"rough limit on h from f > 0: {math.sqrt(12)/DECAY_LENGTHS:.4f}")

# ---- one Numerov step on the exact 1s orbital near r = 1/Z
h = STEPS[0]
i = int(np.argmin(abs(np.log(CHARGE * grid))))
r3 = grid[i - 1:i + 2]
y3 = exact_orbital(1, 0, r3, CHARGE) / np.sqrt(r3)
y3 = y3 / y3[1]
g3 = 0.25 - 2 * CHARGE * r3 + CHARGE ** 2 * r3 ** 2
f3 = 1 - h * h * g3 / 12
y_next = ((12 - 10 * f3[1]) * y3[1] - f3[0] * y3[0]) / f3[2]
defect = f3[2] * y3[2] + f3[0] * y3[0] - (12 - 10 * f3[1]) * y3[1]
sixth = float(x_derivative(sp.Integer(1), 1, 6).subs(rho, CHARGE * r3[1]))
defect_law = -h ** 6 * sixth / 240
assert abs(defect / defect_law - 1) < 0.02
print("One step, 1s, h = 0.08, y scaled to 1 at the middle point:")
print("  r (angstrom):", *[f"{v*BOHR_ANG:.6f}" for v in r3])
print("  g:", *[f"{v:.6f}" for v in g3])
print("  f:", *[f"{v:.8f}" for v in f3])
print("  exact y:", *[f"{v:.10f}" for v in y3])
print(f"  Numerov y at third point: {y_next:.10f}")
print(f"  defect {defect:.4e}, from sixth derivative {defect_law:.4e}")

# ---- level count between known levels
for l in range(3):
    for top in range(l + 1, 5):
        E_between = -CHARGE ** 2 / (2 * (top + 0.5) ** 2)
        assert sweep(E_between, l, 0.04, CHARGE,
                     make_grid(0.04, CHARGE)) == top - l

# ---- convergence of six levels
print("Levels: errors are E(h) - E in eV for h = 0.08, 0.04, 0.02")
for n, l in [(1, 0), (2, 0), (2, 1), (3, 0), (3, 1), (3, 2)]:
    P = polynomial(n, l)
    g_exact = (l + sp.Rational(1, 2)) ** 2 - 2 * rho + rho ** 2 / n ** 2
    assert sp.expand(x_derivative(P, n, 2) - g_exact * P) == 0
    E_exact = -CHARGE ** 2 / (2 * n * n)
    errors = [level(n, l, step) - E_exact for step in STEPS]
    orders = [math.log2(errors[k] / errors[k + 1]) for k in range(2)]
    K3 = curvature_integral(n, l, 3)
    law = -STEPS[-1] ** 4 / 480 * float(K3) * CHARGE ** 2
    assert abs(orders[0] - 4) < 0.1 and abs(orders[1] - 4) < 0.05
    assert abs(errors[-1] / law - 1) < 0.01
    name = f"{n}{'spd'[l]}"
    print(f"{name}: E = {E_exact*HARTREE_EV:.6f} eV; errors",
          *[f"{e*HARTREE_EV:.4e}" for e in errors])
    print(f"  orders {orders[0]:.4f} {orders[1]:.4f}; integral {K3}"
          f" = {float(K3):.5f}; law at 0.02: {law*HARTREE_EV:.4e} eV")

# ---- the discrete energy does not depend on the matching point
E_match = level(3, 0, 0.02)
E_moved = level(3, 0, 0.02, shift=20)
assert abs(E_match - E_moved) < 1e-10 * CHARGE ** 2
print(f"3s, h = 0.02: E = {E_match*HARTREE_EV:.8f} eV")
print("  change when match moves 20 points: below "
      f"{1e-10*CHARGE**2*HARTREE_EV:.1e} eV")

# ---- orbital error on the points common to all grids
orbital_errors = []
for step in STEPS:
    r = make_grid(step, CHARGE)
    u = sweep(level(3, 0, step), 0, step, CHARGE, r, orbital=True)
    u_ref = exact_orbital(3, 0, r, CHARGE)
    u = u * np.sign(np.sum(u * u_ref * r))
    stride = round(STEPS[0] / step)
    orbital_errors.append(np.max(abs(u - u_ref)[::stride])
                          / np.max(abs(u_ref)[::stride]))
orbital_orders = [math.log2(orbital_errors[k] / orbital_errors[k + 1])
                  for k in range(2)]
assert all(abs(p - 4) < 0.1 for p in orbital_orders)
print("3s orbital, largest error / largest |u|:",
      *[f"{e:.3e}" for e in orbital_errors])
print("  orders:", *[f"{p:.4f}" for p in orbital_orders])

# ---- scaling of the error with Z squared
error_one = level(1, 0, 0.04, Z=1.0) + 0.5
error_ten = level(1, 0, 0.04) + CHARGE ** 2 / 2
assert abs(error_ten / error_one / CHARGE ** 2 - 1) < 1e-3
print(f"1s error ratio, Z = 10 to Z = 1, h = 0.04: {error_ten/error_one:.3f}")

# ---- wrong inner condition: y = 0 at r_min
wall_errors = [level(1, 0, step, wall=True) + CHARGE ** 2 / 2
               for step in STEPS]
wall_law = 2 * CHARGE ** 3 * grid[0]
assert all(abs(e / wall_law - 1) < 0.01 for e in wall_errors)
print("1s errors with y = 0 at r_min (eV):",
      *[f"{e*HARTREE_EV:.6f}" for e in wall_errors])
print(f"  r_min u'(0)^2 / 2 = {wall_law*HARTREE_EV:.6f} eV")

# ---- three-point formula for comparison
plain_errors = [level(3, 0, step, numerov=False) + CHARGE ** 2 / 18
                for step in STEPS]
plain_order = math.log2(plain_errors[1] / plain_errors[2])
K2 = curvature_integral(3, 0, 2)
plain_law = -STEPS[-1] ** 2 / 24 * float(K2) * CHARGE ** 2
assert abs(plain_order - 2) < 0.05
assert abs(plain_errors[-1] / plain_law - 1) < 0.02
print("3s errors, three-point formula (eV):",
      *[f"{e*HARTREE_EV:.4e}" for e in plain_errors])
print(f"  order {plain_order:.4f}; integral {K2} = {float(K2):.5f};"
      f" law at 0.02: {plain_law*HARTREE_EV:.4e} eV")

print("checks complete")
```

Output:

```
Hartree = 27.211386 eV, bohr = 0.52917721 angstrom
nuclear charge Z = 10
r_min = 5.2918e-07, r_max = 7.5993 angstrom
grid points for h = 0.08, 0.04, 0.02: 207 413 825
rough limit on h from f > 0: 0.1155
One step, 1s, h = 0.08, y scaled to 1 at the middle point:
  r (angstrom): 0.049196 0.053293 0.057732
  g: -0.745054 -0.749950 -0.741723
  f: 1.00039736 1.00039997 1.00039559
  exact y: 1.0381388039 1.0000000000 0.9570703549
  Numerov y at third point: 0.9570703448
  defect 1.0143e-08, from sixth derivative 1.0127e-08
Levels: errors are E(h) - E in eV for h = 0.08, 0.04, 0.02
1s: E = -1360.569312 eV; errors -4.4328e-04 -2.7675e-05 -1.7291e-06
  orders 4.0016 4.0005; integral 61/32 = 1.90625; law at 0.02: -1.7291e-06 eV
2s: E = -340.142328 eV; errors -6.5729e-04 -4.1011e-05 -2.5620e-06
  orders 4.0025 4.0006; integral 723/256 = 2.82422; law at 0.02: -2.5617e-06 eV
2p: E = -340.142328 eV; errors -2.1910e-04 -1.3670e-05 -8.5406e-07
  orders 4.0025 4.0006; integral 241/256 = 0.94141; law at 0.02: -8.5390e-07 eV
3s: E = -151.174368 eV; errors -1.0855e-03 -6.7667e-05 -4.2264e-06
  orders 4.0037 4.0009; integral 4025/864 = 4.65856; law at 0.02: -4.2255e-06 eV
3p: E = -151.174368 eV; errors -5.9944e-04 -3.7371e-05 -2.3342e-06
  orders 4.0036 4.0009; integral 247/96 = 2.57292; law at 0.02: -2.3338e-06 eV
3d: E = -151.174368 eV; errors -1.4585e-04 -9.0944e-06 -5.6807e-07
  orders 4.0034 4.0009; integral 541/864 = 0.62616; law at 0.02: -5.6795e-07 eV
3s, h = 0.02: E = -151.17437226 eV
  change when match moves 20 points: below 2.7e-07 eV
3s orbital, largest error / largest |u|: 2.268e-05 1.411e-06 8.809e-08
  orders: 4.0066 4.0017
1s error ratio, Z = 10 to Z = 1, h = 0.04: 100.000
1s errors with y = 0 at r_min (eV): 0.053966 0.054381 0.054407
  r_min u'(0)^2 / 2 = 0.054423 eV
3s errors, three-point formula (eV): -3.6741e-01 -9.1621e-02 -2.2891e-02
  order 2.0009; integral 109/216 = 0.50463; law at 0.02: -2.2886e-02 eV
checks complete
```
